# Closed G-spinor radial matrices for a point nucleus

## Definitions and conventions

Hartree atomic units are used, with $c$ the speed of light. One electron moves in the field of a fixed point nucleus, $V(r)=-Z/r$. Its four-component function has upper part $P(r)\chi_\kappa/r$ and lower part $iQ(r)\chi_{-\kappa}/r$, where $\chi_{\pm\kappa}$ are normalized spin-angular functions. After the rest energy $c^2$ is subtracted, the radial Dirac operator acting on $(P,Q)$ is

$$
h=\begin{pmatrix} V & c\left(-\dfrac{d}{dr}+\dfrac{\kappa}{r}\right)\\[2mm] c\left(\dfrac{d}{dr}+\dfrac{\kappa}{r}\right) & V-2c^2\end{pmatrix}.
$$

The orbital quantum number of the upper part is $l=-\kappa-1$ for $\kappa<0$ and $l=\kappa$ for $\kappa>0$. In both cases $\kappa(\kappa+1)=l(l+1)$.

With exponents $\lambda_i>0$, the G-spinor radial functions are

$$
f^L_i=N^L_i\,r^{l+1}e^{-\lambda_i r^2},\qquad
f^S_i=N^S_i\left(\frac{d}{dr}+\frac{\kappa}{r}\right)r^{l+1}e^{-\lambda_i r^2}.
$$

Both constants are positive and make $\int_0^\infty f^2dr=1$. The abbreviations are

$$
s=\lambda_i+\lambda_j,\qquad q=\frac{2\sqrt{\lambda_i\lambda_j}}{s},\qquad t=\kappa+l+1 .
$$

Thus $t=0$ for $\kappa<0$ and $t=2l+1$ for $\kappa>0$.

The identity and the scalar potential do not couple upper to lower components, so overlap and nuclear attraction have zero LS blocks in the Dirac matrix. The kinetic operator has zero LL and SS blocks. The term $-2c^2$ is a rest-energy shift and multiplies the SS overlap. Radial integrals of $f^Lf^S$ are nevertheless nonzero in general; they are treated separately below.

## The small function and the master integral

Differentiation gives

$$
\frac{d}{dr}r^{l+1}e^{-\lambda r^2}=\left[(l+1)r^l-2\lambda r^{l+2}\right]e^{-\lambda r^2}.
$$

Adding $\kappa r^le^{-\lambda r^2}$ gives

$$
f^S=N^S\,(t-2\lambda r^2)\,r^l e^{-\lambda r^2}.
$$

For $\kappa<0$ the first term is absent and $f^S\propto r^{l+2}$ near the origin. The lower component then has orbital number $l+1$, so this is the usual centrifugal power. For $\kappa>0$ the lower component has orbital number $l-1$, and the surviving first term gives the corresponding power $r^l$. This difference at the origin is the source of the sign dependence found below.

All integrals follow from

$$
I_p=\int_0^\infty r^pe^{-sr^2}dr .
$$

Put $u=sr^2$. Then $r=(u/s)^{1/2}$ and $dr=\tfrac12s^{-1/2}u^{-1/2}du$, so

$$
I_p=\frac{1}{2s^{(p+1)/2}}\int_0^\infty u^{(p-1)/2}e^{-u}du
=\frac{\Gamma\left(\frac{p+1}{2}\right)}{2s^{(p+1)/2}},\qquad p>-1.
$$

The recurrence $\Gamma(x+1)=x\Gamma(x)$ gives $I_{p+2}=\dfrac{p+1}{2s}I_p$.

## Overlap blocks

The large-large overlap is

$$
S^{LL}_{ij}=N^L_iN^L_jI_{2l+2}
=N^L_iN^L_j\frac{\Gamma(l+3/2)}{2s^{l+3/2}} .
$$

On the diagonal $s=2\lambda_i$, and unit norm requires

$$
(N^L_i)^2=\frac{2(2\lambda_i)^{l+3/2}}{\Gamma(l+3/2)} .
$$

Inserting the two constants cancels the gamma function and the factor 2. What remains is $[(2\lambda_i)(2\lambda_j)]^{(l+3/2)/2}/s^{l+3/2}$, so

$$
\boxed{S^{LL}_{ij}=q^{l+3/2}.}
$$

For the small functions, multiplying the two polynomials gives

$$
(t-2\lambda_i r^2)(t-2\lambda_j r^2)=t^2-2ts\,r^2+4\lambda_i\lambda_jr^4 ,
$$

and therefore

$$
S^{SS}_{ij}=N^S_iN^S_j\left[t^2I_{2l}-2tsI_{2l+2}+4\lambda_i\lambda_jI_{2l+4}\right].
$$

The recurrence gives $2sI_{2l+2}=(2l+1)I_{2l}$. The first two terms become $t(t-2l-1)I_{2l}$. This vanishes for $t=0$ and for $t=2l+1$, hence for both signs of $\kappa$. The last term leaves

$$
S^{SS}_{ij}=N^S_iN^S_j\,4\lambda_i\lambda_j\frac{\Gamma(l+5/2)}{2s^{l+5/2}} .
$$

The diagonal condition is

$$
(N^S_i)^2=\frac{2(2\lambda_i)^{l+5/2}}{4\lambda_i^2\,\Gamma(l+5/2)},
$$

and the same cancellation as before gives

$$
\boxed{S^{SS}_{ij}=q^{l+5/2}.}
$$

The ratio of the norms will be needed. Using $\Gamma(l+5/2)=(l+3/2)\Gamma(l+3/2)$,

$$
\left(\frac{N^L_i}{N^S_i}\right)^2
=\frac{4\lambda_i^2(l+3/2)}{2\lambda_i}=(2l+3)\lambda_i .
$$

Let $D$ be the diagonal matrix with elements $D_i=N_i^L/N_i^S=\sqrt{(2l+3)\lambda_i}$.

## Kinetic blocks

The factor $c$ is kept outside the kinetic matrices. By construction,

$$
\left(\frac{d}{dr}+\frac{\kappa}{r}\right)f^L_j=\frac{N^L_j}{N^S_j}f^S_j=D_jf^S_j .
$$

Projection on $f^S_i$ gives

$$
\boxed{\Pi^{SL}_{ij}=\sqrt{(2l+3)\lambda_j}\;S^{SS}_{ij}.}
$$

The other block is integrated by parts:

$$
\Pi^{LS}_{ij}=\int_0^\infty f^L_i\left(-\frac{d}{dr}+\frac{\kappa}{r}\right)f^S_jdr
=-\left[f^L_if^S_j\right]_0^\infty+\int_0^\infty f^S_j\left(\frac{d}{dr}+\frac{\kappa}{r}\right)f^L_idr .
$$

At infinity the Gaussians remove the boundary term. At the origin the product behaves as $r^{2l+3}$ for $\kappa<0$ and as $r^{2l+1}$ for $\kappa>0$, so it vanishes there too. Hence

$$
\boxed{\Pi^{LS}=(\Pi^{SL})^T.}
$$

These blocks contain the nonrelativistic kinetic energy. Since $\Pi^{SL}=S^{SS}D$ and $\Pi^{LS}=DS^{SS}$,

$$
\Pi^{LS}(S^{SS})^{-1}\Pi^{SL}=DS^{SS}D .
$$

An element of the right side is the integral of $(f_i'+\kappa f_i/r)(f_j'+\kappa f_j/r)$, with $f=f^L$. Its cross term is

$$
\kappa\int_0^\infty\frac{(f_if_j)'}{r}dr
=\kappa\left[\frac{f_if_j}{r}\right]_0^\infty+\kappa\int_0^\infty\frac{f_if_j}{r^2}dr ,
$$

and the boundary term vanishes as $r^{2l+1}$ at the origin. Adding the $\kappa^2$ term gives

$$
(DS^{SS}D)_{ij}=\int_0^\infty\left[f_i'f_j'+\frac{l(l+1)}{r^2}f_if_j\right]dr=2T_{ij}.
$$

Here $T$ is the nonrelativistic radial kinetic matrix. It depends on $l$ alone, which explains why the SS overlap is the same for both signs of $\kappa$. This identity is the matrix form of kinetic balance.

## Nuclear attraction blocks

For the large functions,

$$
V^{LL}_{ij}=-ZN^L_iN^L_jI_{2l+1}
=-ZN^L_iN^L_j\frac{\Gamma(l+1)}{2s^{l+1}} .
$$

From the LL overlap, $N^L_iN^L_j=2s^{l+3/2}S^{LL}_{ij}/\Gamma(l+3/2)$. Substitution gives

$$
\boxed{V^{LL}_{ij}=-Z\sqrt{s}\,\frac{\Gamma(l+1)}{\Gamma(l+3/2)}\,S^{LL}_{ij}.}
$$

For the small functions and $\kappa<0$, $t=0$ must be set before integrating, because $I_{2l-1}$ diverges when $l=0$. Then

$$
V^{SS}_{ij}=-ZN^S_iN^S_j\,4\lambda_i\lambda_jI_{2l+3}
=-ZN^S_iN^S_j\,4\lambda_i\lambda_j\frac{\Gamma(l+2)}{2s^{l+2}} .
$$

Dividing by the SS overlap in its unreduced form gives the factor $-Z\sqrt s\,\Gamma(l+2)/\Gamma(l+5/2)$.

For $\kappa>0$ we have $l\ge1$, and every integral converges. The two additional terms are

$$
t^2I_{2l-1}-2tsI_{2l+1}
=t(t-2l)I_{2l-1}=(2l+1)\frac{\Gamma(l)}{2s^l},
$$

where $2sI_{2l+1}=2lI_{2l-1}$ was used. The cancellation that occurred in the overlap is incomplete here, because the factor $1/r$ has lowered the power by one. Relative to the term already found, the addition is

$$
w_{ij}=\frac{(2l+1)\Gamma(l)/(2s^l)}{4\lambda_i\lambda_j\Gamma(l+2)/(2s^{l+2})}
=\frac{(2l+1)s^2}{4l(l+1)\lambda_i\lambda_j}
=\frac{2l+1}{l(l+1)q^2}.
$$

Both signs are therefore covered by

$$
\boxed{V^{SS}_{ij}=-Z\sqrt{s}\,\frac{\Gamma(l+2)}{\Gamma(l+5/2)}\,S^{SS}_{ij}(1+w_{ij}),}
$$

with $w_{ij}=0$ for $\kappa<0$ and the expression above for $\kappa>0$.

## Bare large-small integrals

The radial integral without an operator is

$$
\int_0^\infty f^L_if^S_jdr=N^L_iN^S_j\left[tI_{2l+1}-2\lambda_jI_{2l+3}\right].
$$

Use $I_{2l+3}=(l+1)I_{2l+1}/s$, $N^S_j=N^L_j/D_j$ and the expression for $N^L_iN^L_j$. The result is

$$
\int_0^\infty f^L_if^S_jdr
=S^{LL}_{ij}\sqrt s\,\frac{\Gamma(l+1)}{\Gamma(l+3/2)}\,
\frac{t-2(l+1)\lambda_j/s}{\sqrt{(2l+3)\lambda_j}} .
$$

With a factor $1/r$, the bracket is $tI_{2l}-2\lambda_jI_{2l+2}=I_{2l}[t-(2l+1)\lambda_j/s]$. Since $\Gamma(l+1/2)/\Gamma(l+3/2)=2/(2l+1)$,

$$
\int_0^\infty\frac{f^L_if^S_j}{r}dr
=S^{LL}_{ij}\frac{2s}{2l+1}\,
\frac{t-(2l+1)\lambda_j/s}{\sqrt{(2l+3)\lambda_j}} .
$$

Multiplication by $-Z$ gives the bare LS integral of the nuclear potential. These matrices are generally not symmetric. The integral without an operator and the nuclear one do not enter the Dirac matrix. The $1/r$ integral does enter, inside the kinetic block: its transpose multiplied by $\kappa$ is the part of $\Pi^{SL}$ that comes from the term $\kappa/r$.

## What distinguishes the two signs of kappa

Let $a$ and $b$ be the coefficient vectors of the large and small functions. The matrix equation is

$$
\begin{pmatrix}V^{LL}&c\Pi^{LS}\\ c\Pi^{SL}&V^{SS}-2c^2S^{SS}\end{pmatrix}
\begin{pmatrix}a\\b\end{pmatrix}
=E\begin{pmatrix}S^{LL}&0\\0&S^{SS}\end{pmatrix}
\begin{pmatrix}a\\b\end{pmatrix}.
$$

Compare $\kappa=l$ with $\kappa=-l-1$ at the same exponents. Every block agrees except $V^{SS}$, and there the difference is $w$. In this basis the splitting between $j=l-1/2$ and $j=l+1/2$ therefore comes entirely from $w$.

The limit of large $c$, in a fixed finite basis and at fixed $E$, identifies the term. The lower row gives

$$
b=c\left[2c^2S^{SS}-(V^{SS}-ES^{SS})\right]^{-1}\Pi^{SL}a .
$$

Expand the inverse to first order in $V^{SS}-ES^{SS}$ and use $(S^{SS})^{-1}\Pi^{SL}=D$. The upper row becomes

$$
\left[V^{LL}+T+\frac{1}{4c^2}D(V^{SS}-ES^{SS})D+O(c^{-4})\right]a=ES^{LL}a .
$$

The leading terms form the nonrelativistic equation. In the correction, $D_iN^S_i=N^L_i$, so the part containing $w$ is

$$
-\frac{Z(2l+1)}{4c^2}N^L_iN^L_j\frac{\Gamma(l)}{2s^l}
=-\frac{Z(2l+1)}{4c^2}\int_0^\infty\frac{f^L_if^L_j}{r^3}dr .
$$

The spin-orbit operator for this potential is $Z\,\mathbf L\cdot\mathbf S/(2c^2r^3)$. The value of $\mathbf L\cdot\mathbf S$ is $l/2$ for $j=l+1/2$ and $-(l+1)/2$ for $j=l-1/2$. The second minus the first is $-(2l+1)/2$, which reproduces the displayed matrix. Thus $w$ is the spin-orbit difference at order $c^{-2}$, and the full matrix equation carries its effect beyond that order.

## A pair of functions worked by hand

Take $Z=1$, $l=1$, $\lambda_1=1$ and $\lambda_2=4$ bohr$^{-2}$. For the off-diagonal element $s=5$ and $q=2\sqrt4/5=0.8$. Hence

$$
S^{LL}_{12}=0.8^{5/2}=0.572433,\qquad
S^{SS}_{12}=0.8^{7/2}=0.457947 .
$$

The kinetic elements are $\Pi^{SL}_{12}=\sqrt{20}\,(0.457947)=2.048$ and $\Pi^{SL}_{21}=\sqrt5\,(0.457947)=1.024$ bohr$^{-1}$. They differ because the exponent under the root belongs to the large function.

With $\Gamma(2)/\Gamma(5/2)=4/(3\sqrt\pi)$,

$$
V^{LL}_{12}=-\sqrt5\,\frac{4}{3\sqrt\pi}(0.572433)=-0.962884\ \text{hartree}.
$$

For $\kappa=-2$, with $\Gamma(3)/\Gamma(7/2)=16/(15\sqrt\pi)$,

$$
V^{SS}_{12}=-\sqrt5\,\frac{16}{15\sqrt\pi}(0.457947)=-0.616245\ \text{hartree}.
$$

For $\kappa=+1$, $w_{12}=3/[2(0.8)^2]=2.34375$, and the element becomes $3.34375\,(-0.616245)=-2.060571$ hartree. The stronger attraction reflects the greater weight of the small function near the nucleus.

The bare integral $\int f^L_1f^S_2dr$ has the bracket $t-4(4)/5=t-3.2$. It is $0.962884(-3.2)/\sqrt{20}=-0.688983$ for $\kappa=-2$ and $0.962884(-0.2)/\sqrt{20}=-0.043061$ for $\kappa=+1$.

The closed forms were also tested against direct quadrature for $\kappa=\pm1$ to $\pm4$, with numerical derivatives and norms. The largest absolute difference was $1.3\times10^{-13}$ a.u.; the reverse kinetic block, limited by a finite-difference derivative, agreed to $9.3\times10^{-10}$ a.u.

## One-electron erbium

For Er$^{67+}$, $Z=68$ and $Z/c\approx0.50$, so relativistic effects are large. The basis has 32 pairs with exponents in ratio 2, from 23.12 to $4.965\times10^{10}$ bohr$^{-2}$. The reference is the analytic Dirac-Coulomb spectrum. Finite nuclear size, nuclear recoil and radiative corrections are left out of both.

On the small subspace $V^{SS}$ is negative, so every energy expectation value there lies below $-2c^2$. The min-max principle then puts at least $n$ roots below $-2c^2$ for $n$ pairs. In the calculations exactly $n$ roots lay there, and the next root was the lowest electron state.

| State | Basis energy (hartree) | Basis minus analytic (hartree) |
|---|---:|---:|
| $1s_{1/2}$ | −2475.1138 | $1.0\times10^{-4}$ |
| $2s_{1/2}$ | −629.3235 | $7.7\times10^{-5}$ |
| $2p_{1/2}$ | −629.3253 | $-1.8\times10^{-3}$ |
| $2p_{3/2}$ | −587.1800 | $4.9\times10^{-5}$ |

The $1s_{1/2}$ energy of this point-nucleus model is about −67.35 keV; the digits refer to the model, not to the real ion. The analytic $2s_{1/2}$ and $2p_{1/2}$ levels coincide; the basis separates them by about 0.0019 hartree, the sum of the magnitudes of their two errors. The $2p_{1/2}$ error is about $3\times10^{-6}$ of its energy, and its sign shows that these energies are not upper bounds.

Eigenvalue interlacing explains why either sign is possible. Adding a large function at fixed small space cannot raise the lowest electron root, counted from the bottom as number $n_S+1$, where $n_S$ is the number of small functions. Adding a small function at fixed large space cannot lower an electron root, whose position counted from the top is unchanged. A G-spinor pair adds one of each, so the two tendencies compete. The $2p_{1/2}$ deficit comes from the diffuse end of this basis. Sixteen more steep pairs leave it at $-1.8\times10^{-3}$ hartree. Four more diffuse pairs, continuing the ratio down to 1.445 bohr$^{-2}$, change it to $+1.2\times10^{-5}$ hartree and reduce the $2s_{1/2}$–$2p_{1/2}$ separation to about $6\times10^{-5}$ hartree. In a 14-pair basis, one added function of exponent 11.56 bohr$^{-2}$ raises this root by $1.3\times10^{-3}$ hartree if it is a small function and lowers it by only $1.4\times10^{-4}$ hartree if it is a large one.

If $w$ is omitted for $\kappa=+1$, the lowest electron energy becomes −587.1800 hartree. This is the $2p_{3/2}$ value, as it must be: the matrix has become that of $\kappa=-2$. The change, 42.1454 hartree, is the whole fine-structure splitting computed in this basis. Its last two digits are not converged: four more diffuse pairs give 42.1436 hartree, and the analytic value is 42.1435 hartree.

## The point-nucleus singularity

The matrix elements are finite, but the individual Gaussians have the wrong power at the origin. Put $P\approx Ar^\gamma$ and $Q\approx Br^\gamma$ in the Dirac equation and keep the terms of order $r^{\gamma-1}$:

$$
-ZA+c(\kappa-\gamma)B=0,\qquad c(\kappa+\gamma)A-ZB=0 .
$$

A nonzero solution requires $c^2(\kappa^2-\gamma^2)=Z^2$, so $\gamma=\sqrt{\kappa^2-Z^2/c^2}$ for the regular solution. This is in general not an integer, and steep Gaussians must build the behaviour near the nucleus.

With the smallest exponent and the ratio held fixed, 16, 24 and 32 pairs give $1s_{1/2}$ errors of 1.46, 0.0114 and 0.0000997 hartree. A rough estimate agrees with this. If functions up to $\lambda_{\max}$ resolve distances down to $r_0\sim\lambda_{\max}^{-1/2}$, the unresolved nuclear energy scales as

$$
\int_0^{r_0}r^{2\gamma-1}dr\propto r_0^{2\gamma}\propto\lambda_{\max}^{-\gamma}.
$$

Eight more pairs multiply $\lambda_{\max}$ by 256. With $\gamma\approx0.868$ the error should fall by about 120; the observed factors are about 127 and 115. The second is lowered by a residual error of about $7\times10^{-6}$ hartree that remains at 48 pairs; with this residual subtracted it is about 124. This supports the estimate over this range but does not prove a convergence law. The estimate is one for heavy nuclei. With the exponents scaled by $Z^2$, the factors at $Z=100$ are 43 and 44 against a predicted 44, but at $Z=10$ the step from 16 to 24 pairs gives about 810 against a predicted 252. The fall cannot continue indefinitely: with the ratio and the smallest exponent fixed, steeper functions do not remove the error left by the spacing of the exponents and by the missing diffuse functions.

For $|\kappa|=1$ the power $\gamma$ becomes imaginary when $Z>c$, and the regular solution used here no longer exists. The gamma-function matrix elements stay finite there, so their finiteness does not show that the point-nucleus problem is well posed. For a nucleus of finite size the overlap and kinetic formulas stand, while the nuclear blocks must be evaluated with the new potential. The remaining matrix elements and checks are in the numerical output.

## Calculated quantities

```
Largest |formula - quadrature|, kappa = -4..4 (a.u.): 1.3e-13
Largest error of reverse kinetic block (a.u.): 9.3e-10
Largest error of kinetic balance identity (a.u.): 2.1e-13
Matrix example: Z = 1, exponents 1.0 and 4.0 bohr^-2
kappa = -2, l = 1; elements 11, 12, 21, 22:
  overlap LL (1): 1.000000 0.572433 0.572433 1.000000
  overlap SS (1): 1.000000 0.457947 0.457947 1.000000
  kinetic SL without c (bohr^-1): 2.236068 2.048000 1.024000 4.472136
  nuclear LL (hartree): -1.063846 -0.962884 -0.962884 -2.127692
  nuclear SS (hartree): -0.851077 -0.616245 -0.616245 -1.702154
  bare LS integral of 1 (1): -0.951533 -0.688983 -0.344492 -0.951533
  bare LS integral of 1/r (bohr^-1): -0.894427 -1.024000 -0.512000 -1.788854
kappa = +1, l = 1; elements 11, 12, 21, 22:
  overlap LL (1): 1.000000 0.572433 0.572433 1.000000
  overlap SS (1): 1.000000 0.457947 0.457947 1.000000
  kinetic SL without c (bohr^-1): 2.236068 2.048000 1.024000 4.472136
  nuclear LL (hartree): -1.063846 -0.962884 -0.962884 -2.127692
  nuclear SS (hartree): -2.127692 -2.060571 -2.060571 -4.255384
  bare LS integral of 1 (1): 0.475766 -0.043061 0.947352 0.475766
  bare LS integral of 1/r (bohr^-1): 0.894427 0.256000 2.048000 1.788854
Er67+ example: Z = 68, c = 137.035999 a.u.
Even-tempered basis: 32 pairs, ratio 2.0
Smallest, largest exponent (bohr^-2): 23.12, 4.965e+10
1s1/2 basis, analytic, difference (hartree): -2475.1138 -2475.1139 1.0e-04
2s1/2 basis, analytic, difference (hartree): -629.3235 -629.3235 7.7e-05
2p1/2 basis, analytic, difference (hartree): -629.3253 -629.3235 -1.8e-03
2p3/2 basis, analytic, difference (hartree): -587.1800 -587.1800 4.9e-05
1s1/2 basis energy (eV): -67351.3
2p3/2 - 2p1/2 splitting (hartree): 42.1454
2p1/2 with w omitted (hartree): -587.1800
Error caused by omitting w (hartree): 42.1454
1s1/2 error with 16 pairs (hartree): 1.46e+00
1s1/2 error with 24 pairs (hartree): 1.14e-02
1s1/2 error with 32 pairs (hartree): 9.97e-05
```
